# Back-attraction of Thompson-distributed ions: comments in the margin

**1. What is claimed, and in which symbols.** Atoms sputtered from a flat target fly outward, are ionised in a layer where the electric potential rises away from the target, and either climb the rest of the rise or fall back. Let $U$ be the surface binding energy, $Z$ the charge number of the ion, $e$ the positive elementary charge, and $B$ the potential energy that an ion still has to climb from its birthplace. The claims are

$$P(B)=\frac{U}{U+B},\qquad \bar P=\frac{U}{B_0}\ln\!\left(1+\frac{B_0}{U}\right),\qquad \beta=1-\bar P .$$

Here $P$ is the escape probability for ions born at one plane, $\bar P$ is its average over a layer with a linear potential of full height $B_0$, and $\beta$ is the back-attraction probability of ions born in that layer.

**2. The premises, written out.** The coordinate $z$ points outward along the target normal. The layer is $0<z<L$, with the target at or below $z=0$.

- *Emission.* The emitted flux has the Thompson energy distribution without an upper cutoff and a cosine angular distribution, independent of each other.
- *Flight.* Atoms and ions make no collisions that change their velocity, and ionisation itself leaves the velocity unchanged.
- *Potential.* The potential $\phi(z)$ is static and depends on $z$ alone. It does not decrease from the target to $z=0$, rises linearly by $\Delta\phi$ across the layer, and is constant beyond $z=L$. Magnetic forces on the ions are left out.
- *Ionisation.* The chance of being ionised in the layer is the same for all emitted atoms, whatever their velocity. The birthplaces are uniformly distributed over $0<z<L$, independently of velocity.

The last premise decides which velocity distribution the ions inherit. Comment 11 replaces it by another one and obtains a different result.

**3. The Thompson distribution is a distribution of flux.** The fraction of emitted atoms with kinetic energy between $E$ and $E+dE$ is

$$f(E)\,dE=\frac{2UE}{(E+U)^3}\,dE .$$

The prefactor follows from

$$\frac{d}{dE}\left(\frac{E}{E+U}\right)^2=\frac{2E}{E+U}\cdot\frac{U}{(E+U)^2}=f(E),$$

since the bracket runs from 0 at $E=0$ to 1 as $E\to\infty$. The fraction counts atoms leaving the surface per unit time, not atoms present in a volume. In steady state, free flight from a uniform plane carries the same flux distribution through every plane $z$. By the ionisation premise, the ions born at any plane therefore have this distribution too.

**4. The cosine law makes $\cos^2\theta$ uniform.** Let $\theta$ be the angle to the outward normal. The cosine law gives the fraction $(\cos\theta/\pi)\,d\Omega$ of the flux per solid angle. With $d\Omega=2\pi\sin\theta\,d\theta$ after integration over azimuth, the fraction between $\theta$ and $\theta+d\theta$ is

$$2\cos\theta\sin\theta\,d\theta=-\,d(\cos^2\theta),\qquad 0<\theta<\pi/2 .$$

Hence $\cos^2\theta$ is uniformly distributed between 0 and 1. The probability that it exceeds a number $q$ in that interval is $1-q$.

**5. The barrier acts on the normal energy.** The force on an ion is $-Ze\,d\phi/dz$ along $z$, so the velocity components parallel to the target are conserved. Multiplying the equation of motion for $z$ by $v_z$ and integrating over time gives

$$\tfrac12 m v_z^2+Ze\,\phi(z)=\text{constant}.$$

An ion born at $z$ with normal energy $\varepsilon=\tfrac12mv_z^2=E\cos^2\theta$ reaches the plateau if

$$\varepsilon>B(z),\qquad B(z)=Ze\,[\phi(L)-\phi(z)].$$

If $\varepsilon<B(z)$, the ion's normal velocity falls to zero inside the layer, where the force points to the target. It then moves inward, and since the potential nowhere decreases from the target outward, no force turns it round again. It reaches the target. The case $\varepsilon=B(z)$ has probability zero.

The height counts from the birthplace because the neutral atom feels no electric force before ionisation. An atom ionised near $z=L$ has crossed most of the layer without paying for the climb.

**6. The integral for one plane.** At fixed $E$, escape requires $\cos^2\theta>B/E$. For $E\le B$ no direction suffices. For $E>B$, comment 4 gives the probability $1-B/E$. Averaging over energy,

$$P(B)=\int_B^\infty \frac{2UE}{(E+U)^3}\left(1-\frac BE\right)dE
=2U\int_B^\infty\frac{E-B}{(E+U)^3}\,dE .$$

Put $y=E-B$ and $a=U+B$, so that $E+U=y+a$. Writing $y=(y+a)-a$ splits the integrand:

$$\int_0^\infty\frac{y}{(y+a)^3}\,dy
=\int_0^\infty\left[\frac1{(y+a)^2}-\frac a{(y+a)^3}\right]dy
=\frac1a-\frac1{2a}=\frac1{2a}.$$

Therefore

$$\boxed{P(B)=\frac{U}{U+B}}$$

The ion mass has dropped out: the condition and the distribution are both written in energies.

**7. Why the answer is so short: two barriers in series.** The Thompson-cosine distribution itself follows from a barrier problem. Suppose that inside the solid the flux towards the surface is proportional to $E_i^{-2}\cos\theta_i\sin\theta_i\,dE_i\,d\theta_i$, and that a planar surface barrier removes the normal energy $U$. Then $E_i=E+U$, while conservation of parallel momentum gives $E_i\sin^2\theta_i=E\sin^2\theta$. Differentiating the latter at fixed energy,

$$E_i\sin\theta_i\cos\theta_i\,d\theta_i=E\sin\theta\cos\theta\,d\theta .$$

The flux outside is thus proportional to $E\,(E+U)^{-3}\cos\theta\sin\theta\,dE\,d\theta$, which is the emission premise.

Now let a planar barrier of any height $X$ act on the internal flux. By the argument of comment 6, the part that passes is proportional to

$$\int_X^\infty\frac1{E_i^2}\left(1-\frac X{E_i}\right)dE_i=\frac1X-\frac1{2X}=\frac1{2X}.$$

An emitted atom has passed $X=U$. An ion that also escapes has given up normal energy $U$ at the surface and $B$ in the field, so it has passed $X=U+B$. The ratio of the two fluxes is $U/(U+B)$, in agreement with comment 6.

**8. The hidden distribution of normal energy.** Since $P(B)$ is the probability that $\varepsilon>B$, the probability density of $\varepsilon$ is minus its derivative:

$$p(\varepsilon)=-\frac{d}{d\varepsilon}\frac{U}{U+\varepsilon}=\frac{U}{(U+\varepsilon)^2}.$$

Half of the ions have $\varepsilon>U$, because $P(U)=\tfrac12$. A mean normal energy does not exist, since

$$\int_0^{X}\varepsilon\,p(\varepsilon)\,d\varepsilon
=U\left[\ln\!\left(1+\frac XU\right)-\frac{X}{U+X}\right]$$

grows without bound as $X\to\infty$. Comparing a mean energy with the barrier therefore cannot replace the integral in this model.

**9. The average over the layer.** The linear potential gives

$$B(z)=B_0\left(1-\frac zL\right),\qquad B_0=Ze\,\Delta\phi .$$

For uniformly distributed $z$, the height $B$ is uniformly distributed between 0 and $B_0$. With $dz/L=-dB/B_0$, and the limits exchanged to absorb the minus sign,

$$\bar P=\frac1L\int_0^L\frac{U}{U+B(z)}\,dz
=\frac1{B_0}\int_0^{B_0}\frac{U}{U+B}\,dB ,$$

$$\boxed{\bar P=\frac U{B_0}\ln\!\left(1+\frac{B_0}{U}\right),\qquad
\beta=1-\frac U{B_0}\ln\!\left(1+\frac{B_0}{U}\right)}$$

The thickness $L$ has cancelled.

The same average can be taken ion by ion. An ion with $\varepsilon<B_0$ escapes from the fraction $\varepsilon/B_0$ of the birthplaces, and an ion with $\varepsilon>B_0$ escapes from all of them. With the integral of comment 8,

$$\bar P=\frac1{B_0}\int_0^{B_0}\varepsilon\,p(\varepsilon)\,d\varepsilon+P(B_0)
=\frac U{B_0}\ln\!\left(1+\frac{B_0}U\right)-\frac U{U+B_0}+\frac U{U+B_0}.$$

The last two terms cancel and the boxed result returns.

**10. Three checks on the formula.**

*Low barrier.* With $\ln(1+x)=x-x^2/2+\dots$ and $x=B_0/U$, one finds $\beta\to B_0/(2U)$ to first order. The factor $\tfrac12$ is the mean height $B_0/2$ seen by a uniformly placed ion.

*The mean height does not suffice in general.* The second derivative of $U/(U+B)$ with respect to $B$ is $2U/(U+B)^3>0$. The function is convex, so Jensen's inequality gives

$$\bar P>\frac{U}{U+B_0/2}\qquad(B_0>0).$$

Inserting the mean height into the one-plane formula overestimates the back-attraction.

*An upper energy cutoff.* Let the emission distribution end at $E_m>B$ and be renormalised. By comment 3 its norm before renormalisation is $[E_m/(E_m+U)]^2$. The passing part follows from the same antiderivative with $y$ for $E$ and $a$ for $U$:

$$2U\int_0^{E_m-B}\frac{y\,dy}{(y+a)^3}=\frac Ua\left(\frac{E_m-B}{E_m+U}\right)^2 .$$

The quotient is

$$P_{\rm cut}(B)=\frac{U}{U+B}\left(1-\frac B{E_m}\right)^2 ,$$

and for $B\ge E_m$ no ion escapes. A cutoff thus lowers the escape probability at every $B>0$, and the result of comment 6 returns for $E_m\to\infty$.

**11. Equal chance per length is not equal chance per time.** Replace the ionisation premise by this one: every atom has the same ionisation probability per unit time throughout the layer, in the limit of a vanishing ionised fraction. An atom spends the time $dz/v_z$ between $z$ and $z+dz$, so slow atoms are ionised more often. The ions now sample the density of atoms instead of their flux, and the density $p(\varepsilon)$ acquires a weight proportional to $1/v_z$. Their birthplaces remain uniform in $z$, because the unattenuated atom density is the same at every plane.

Let $s=\sqrt{\varepsilon/U}$, which is proportional to $v_z$. Then $p(\varepsilon)\,d\varepsilon=2s\,ds/(1+s^2)^2$, and the weight $1/s$ leaves $2\,ds/(1+s^2)^2$. With $s=\tan t$ this is $2\cos^2t\,dt$, whose integral from 0 to $\pi/2$ is $\pi/2$. The normalised distribution is $(4/\pi)\cos^2t\,dt$. With $t_B=\arctan\sqrt{B/U}$, the escape probability from one plane becomes

$$P_t(B)=\frac4\pi\int_{t_B}^{\pi/2}\cos^2t\,dt
=1-\frac2\pi\left(t_B+\sin t_B\cos t_B\right).$$

For the layer, use the ion-by-ion average of comment 9, with $t_0=\arctan\sqrt{B_0/U}$ and $\varepsilon/B_0=\tan^2t\,\cot^2t_0$:

$$\bar P_t=\frac4\pi\cot^2t_0\int_0^{t_0}\sin^2t\,dt+P_t(B_0).$$

The integral equals $\tfrac12(t_0-\sin t_0\cos t_0)$. Collecting terms,

$$\bar P_t=1-\frac2\pi\left[t_0\,(1-\cot^2t_0)+\sin t_0\cos t_0\,(1+\cot^2t_0)\right].$$

Since $1+\cot^2t_0=1/\sin^2t_0$, the last product is $\cot t_0=\sqrt{U/B_0}$, and

$$\bar P_t=1-\frac2\pi\left[\left(1-\frac U{B_0}\right)\arctan\sqrt{\frac{B_0}U}+\sqrt{\frac U{B_0}}\,\right].$$

For every $B>0$ the weight $1/v_z$ is smaller for each escaping ion than for each returning one. Hence $P_t(B)<P(B)$, and after averaging $\bar P_t<\bar P$. The logarithmic formula belongs to the ionisation premise of comment 2 and may not be carried over to a constant ionisation frequency.

**12. Numbers for singly charged tungsten.** Take $Z=1$, an assumed surface binding energy $U=$ 8.9 eV, and a given linear potential drop $\Delta\phi=$ 80 V across the ionisation layer. The full height is $B_0=Ze\,\Delta\phi=$ 80.0 eV, so $B_0/U=$ 8.99.

An ion born at the target side of the layer escapes with probability $P(B_0)=$ 0.100. Under the premises of comment 2, the average over the layer and the back-attraction probability are

$\bar P=$ 0.256, $\quad\beta=$ 0.744.

The mean height $B_0/2$ inserted into the one-plane formula would give an escape probability of 0.182, below $\bar P$ as comment 10 requires. With equal ionisation chance per unit time, the same $U$ and $\Delta\phi$ give $\bar P_t=$ 0.0811 and a back-attraction probability of 0.919. These are results of the model with the assumed $U$.